**Two-level electronic heat capacity of nitric oxide**

For two equally degenerate levels separated by Δ, the molar heat capacity is C = R x² eˣ/(1 + eˣ)², with x = Δ/(kT), R the gas constant, k the Boltzmann constant and T the temperature. Its single maximum satisfies x tanh(x/2) = 2; for Δ/(hc) = 121 cm⁻¹ it lies at 72.6 K with height 0.439 R. The program asserts that the formula, the peak position and the peak height agree with numerical differentiation of the mean energy of four explicit states. It also asserts that the sampled curve has one maximum, that the integral of C/T equals R ln 2 within tolerance, and that the high-temperature limit holds. Doubling the degeneracy of the upper level moves the peak to 65.6 K. Diagonalizing the coupled rotation and spin-orbit Hamiltonian, with 121 cm⁻¹ taken as the spin-orbit constant and a rough rotational constant of 1.7 cm⁻¹, puts the peak at 72.85 K with height 0.429 R above the rotational contribution. The vibrational and Λ-doubling terms, sized with rough inputs, are about 10⁻⁶ R or less at the peak.

## Verification by program

```python
# Result under test: two equally degenerate levels a distance Delta apart have
#   C/R = x^2 e^x/(1+e^x)^2,  x = Delta/(kT),
# with a single maximum where x*tanh(x/2) = 2.  For the two spin-orbit
# components of NO (Delta/hc = 121 per cm) the maximum lies near 73 K.
# Symbols: R gas constant, k Boltzmann constant, T temperature,
# A spin-orbit constant, B rotational constant, J total angular momentum.
# All energies are in per cm.  Reference heat capacities come from numerical
# differentiation of the mean energy of an explicit list of states.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

K_CM = const.k / (const.h * const.c * 100.0)   # k in per cm per kelvin
R = const.R
DELTA = 121.0
B_ROT = 1.7          # rough rotational constant
VIBRATION = 1900.0   # rough vibrational wavenumber
LAMBDA_SPLIT = 0.1   # rough, generous Lambda-doubling splitting


def mean_energy(energies, weights, temperature):
    shifted = energies - energies.min()
    boltz = weights * np.exp(-shifted / (K_CM * temperature))
    return np.sum(shifted * boltz) / np.sum(boltz)


def c_numeric(energies, weights, temperature):
    """Heat capacity over R from a central difference of the mean energy."""
    step = 1e-4 * temperature
    rise = (mean_energy(energies, weights, temperature + step)
            - mean_energy(energies, weights, temperature - step))
    return rise / (2 * step * K_CM)


def c_formula(delta, temperature):
    x = delta / (K_CM * temperature)
    return x**2 * np.exp(-x) / (1 + np.exp(-x))**2


def numeric_peak(energies, weights, low=30.0, high=200.0):
    found = minimize_scalar(lambda t: -c_numeric(energies, weights, t),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-6})
    return found.x, -found.fun


# Four explicit electronic states: two in each component
states = np.array([0.0, 0.0, DELTA, DELTA])
ones = np.ones(4)
theta = DELTA / K_CM
table_temperatures = [20.0, 40.0, 73.0, 100.0, 200.0, 300.0]
for t in table_temperatures:
    assert abs(c_numeric(states, ones, t) / c_formula(DELTA, t) - 1) < 1e-5

# Position, height and population at the maximum
x_peak = brentq(lambda x: x * np.tanh(x / 2) - 2, 1.0, 5.0)
t_peak = theta / x_peak
height = (x_peak**2 - 4) / 4
t_num, height_num = numeric_peak(states, ones)
assert abs(t_peak - t_num) < 5e-3
assert abs(height - height_num) < 1e-6
assert round(t_peak) == 73
upper_fraction = 1 / (np.exp(x_peak) + 1)
assert abs(mean_energy(states, ones, t_peak) / DELTA - upper_fraction) < 1e-12

# The height does not depend on the splitting
other_height = numeric_peak(np.array([0.0, 200.0]), np.ones(2))[1]
assert abs(other_height - height) < 1e-6

# One maximum only, and the total entropy gain
log_t = np.linspace(np.log(2.0), np.log(1e5), 6001)
curve = np.array([c_numeric(states, ones, t) for t in np.exp(log_t)])
slope_signs = np.sign(np.diff(curve[log_t < np.log(3000.0)]))
assert np.count_nonzero(np.diff(slope_signs)) == 1
entropy = np.sum((curve[1:] + curve[:-1]) / 2 * np.diff(log_t))
assert abs(entropy - np.log(2)) < 1e-5

# High-temperature limit
t_hot = 3000.0
hot_ratio = c_numeric(states, ones, t_hot) / (theta / (2 * t_hot))**2
assert abs(hot_ratio - 1) < 2e-3

# Upper level with twice the degeneracy of the lower
x_double = brentq(lambda x: x * np.tanh((x - np.log(2)) / 2) - 2, 1.0, 6.0)
t_double = theta / x_double
t_double_num, height_double = numeric_peak(np.array([0.0, DELTA]),
                                          np.array([1.0, 2.0]))
assert abs(t_double - t_double_num) < 5e-3
assert abs(t_double - t_peak) > 2.0


# Rotation and spin-orbit coupling together
def rotational_levels(coupled):
    energies = [-DELTA / 2 + B_ROT]        # J = 1/2 exists only below
    weights = [4.0]                        # 2 parities times (2J+1)
    for n in range(2, 101):                # n = J + 1/2
        off = -B_ROT * np.sqrt(n**2 - 1) if coupled else 0.0
        matrix = np.array([[-DELTA / 2 + B_ROT * n**2, off],
                           [off, DELTA / 2 + B_ROT * (n**2 - 2)]])
        energies.extend(np.linalg.eigvalsh(matrix))
        weights.extend([4.0 * n, 4.0 * n])
    return np.array(energies), np.array(weights)


n_values = np.arange(1, 101)
c_rotor = c_numeric(B_ROT * n_values**2.0, 4.0 * n_values, t_peak)
assert abs(c_rotor - 1) < 2e-3             # one ladder alone gives R

t_plain, c_plain = numeric_peak(*rotational_levels(False))
t_full, c_full = numeric_peak(*rotational_levels(True))
height_plain, height_full = c_plain - 1, c_full - 1
assert abs(t_plain - t_peak) < 0.2 and abs(height_plain - height) < 2e-3
assert abs(t_full - t_peak) < 1.0

# Coupling acts like a slightly reduced degeneracy of the upper component
ratio = (1 - B_ROT / DELTA) / (1 + B_ROT / DELTA)
height_ratio = numeric_peak(np.array([0.0, DELTA]),
                            np.array([1.0, ratio]))[1]
assert abs(height_ratio - height_full) < 2e-3
assert height - height_full > 5e-3

# Vibration and Lambda doubling at the peak temperature
y = VIBRATION / (K_CM * t_peak)
c_vibration = y**2 * np.exp(-y) / (1 - np.exp(-y))**2
c_lambda = c_formula(LAMBDA_SPLIT, t_peak)
assert c_vibration < 1e-6 and c_lambda < 1e-5

print(f"Splitting Delta/(hc): {DELTA:.0f} per cm")
print(f"Boltzmann constant k/(hc): {K_CM:.6f} per cm per K")
print(f"Gas constant R: {R:.4f} J/(mol K)")
print(f"Delta/k: {theta:.2f} K")
for x in (2.3, 2.4, 2.5):
    print(f"x tanh(x/2) at x = {x:.1f}: {x * np.tanh(x / 2):.4f}")
print(f"x at maximum: {x_peak:.4f}")
print(f"Peak temperature, formula: {t_peak:.2f} K")
print(f"Peak temperature, explicit states: {t_num:.2f} K")
print(f"Peak shift per 1 per cm of splitting: {t_peak / DELTA:.3f} K")
print(f"Upper-component fraction at peak: {upper_fraction:.4f}")
print(f"Peak height C/R, formula: {height:.4f}")
print(f"Peak height C/R, explicit states: {height_num:.4f}")
print(f"Peak height C: {height * R:.3f} J/(mol K)")
print(f"Peak C over translation plus rotation (5R/2): {height / 2.5:.3f}")
for t in table_temperatures:
    print(f"C at {t:.0f} K: {c_formula(DELTA, t) * R:.3f} J/(mol K)")
print(f"C/R at kT = Delta: {c_formula(DELTA, theta):.4f}")
print(f"Integral of C/(R T) dT: {entropy:.5f}")
print(f"ln 2: {np.log(2):.5f}")
print(f"C over its high-T limit at {t_hot:.0f} K: {hot_ratio:.5f}")
print(f"Degeneracy ratio 2, x at maximum: {x_double:.4f}")
print(f"Degeneracy ratio 2, peak temperature: {t_double:.2f} K")
print(f"Degeneracy ratio 2, peak C/R: {height_double:.4f}")
print(f"Rough rotational constant B: {B_ROT:.1f} per cm")
print(f"One rotational ladder, C/R at peak: {c_rotor:.5f}")
print(f"Uncoupled ladders, peak temperature: {t_plain:.2f} K")
print(f"Uncoupled ladders, peak C/R minus 1: {height_plain:.4f}")
print(f"Coupled ladders, peak temperature: {t_full:.2f} K")
print(f"Coupled ladders, peak C/R minus 1: {height_full:.4f}")
print(f"Effective degeneracy ratio from coupling: {ratio:.4f}")
print(f"Peak C/R with that ratio: {height_ratio:.4f}")
print(f"Rough vibrational wavenumber: {VIBRATION:.0f} per cm")
print(f"Vibrational C/R at peak: {c_vibration:.1e}")
print(f"Rough Lambda-doubling splitting: {LAMBDA_SPLIT:.1f} per cm")
print(f"Lambda-doubling C/R at peak: {c_lambda:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Splitting Delta/(hc): 121 per cm
Boltzmann constant k/(hc): 0.695035 per cm per K
Gas constant R: 8.3145 J/(mol K)
Delta/k: 174.09 K
x tanh(x/2) at x = 2.3: 1.8808
x tanh(x/2) at x = 2.4: 2.0008
x tanh(x/2) at x = 2.5: 2.1207
x at maximum: 2.3994
Peak temperature, formula: 72.56 K
Peak temperature, explicit states: 72.56 K
Peak shift per 1 per cm of splitting: 0.600 K
Upper-component fraction at peak: 0.0832
Peak height C/R, formula: 0.4392
Peak height C/R, explicit states: 0.4392
Peak height C: 3.652 J/(mol K)
Peak C over translation plus rotation (5R/2): 0.176
C at 20 K: 0.104 J/(mol K)
C at 40 K: 1.977 J/(mol K)
C at 73 K: 3.652 J/(mol K)
C at 100 K: 3.199 J/(mol K)
C at 200 K: 1.311 J/(mol K)
C at 300 K: 0.644 J/(mol K)
C/R at kT = Delta: 0.1966
Integral of C/(R T) dT: 0.69315
ln 2: 0.69315
C over its high-T limit at 3000 K: 0.99916
Degeneracy ratio 2, x at maximum: 2.6547
Degeneracy ratio 2, peak temperature: 65.58 K
Degeneracy ratio 2, peak C/R: 0.7618
Rough rotational constant B: 1.7 per cm
One rotational ladder, C/R at peak: 0.99993
Uncoupled ladders, peak temperature: 72.57 K
Uncoupled ladders, peak C/R minus 1: 0.4392
Coupled ladders, peak temperature: 72.85 K
Coupled ladders, peak C/R minus 1: 0.4287
Effective degeneracy ratio from coupling: 0.9723
Peak C/R with that ratio: 0.4290
Rough vibrational wavenumber: 1900 per cm
Vibrational C/R at peak: 6.2e-14
Rough Lambda-doubling splitting: 0.1 per cm
Lambda-doubling C/R at peak: 9.8e-07
ALL CHECKS PASSED
```
